\section*{Why interconvertible charged defects pin the Fermi level of a glass}

\section{Three answers to the same doping}

Take a model glass at 300 K with a gap of 1.8 eV and add $10^{16}$ electrons per cm$^3$, compensated by fixed positive dopant ions. Without defects, the Fermi level rises from 0.90 to 1.56 eV above the valence edge. With $10^{18}$ cm$^{-3}$ charged defects, half positive and half negative, it rises by 0.69 meV. If the same defects are forbidden to change from one kind into the other, it rises by about 150 meV.

The last two cases contain the same defects with the same energy levels. The presence of a donor band and an acceptor band therefore does not explain the pinning by itself. What matters is which changes of occupation are allowed. These notes separate the contributions of conversion, temperature and disorder, and then compare their sizes.

\section{The defects and their levels}

In a chalcogenide network a chalcogen atom can have one bond too many, which favours a positive centre $D^+$, or one too few, which favours a negative centre $D^-$. A local rearrangement of bonds turns one into the other. The neutral centre $D^0$ lies between them, with one unpaired electron and hence two spin states. Each charged centre is given one state.

Energies are measured from the valence edge and include the relaxation of the network. Let $E_1$ be the energy to add an electron to $D^+$, and $E_2$ the energy to add the next one to $D^0$:
\begin{equation}
D^++e^-\to D^0:\ E_1,\qquad D^0+e^-\to D^-:\ E_2=E_1+U .
\end{equation}
The model assumes $U<0$: relaxation gains more than the repulsion of the two electrons costs. The donor level $E_1$ then lies above the acceptor level $E_2$. The mean energy per electron for adding a pair is
\begin{equation}
m=\frac{E_1+E_2}{2},\qquad E_1=m-\frac U2,\qquad E_2=m+\frac U2 .
\end{equation}

The example has $E_1=1.10$ eV and $E_2=0.60$ eV, so $U=-0.50$ eV and the mean pair level is $\mu_0=0.85$ eV. The total defect density $N=10^{18}$ cm$^{-3}$ is frozen in, but each defect may change its charge. Equilibrium is assumed until the paragraphs on time near the end.

\section{Occupation of one site}

A state with $n$ electrons and energy $\mathcal E_n$ has the weight $\exp[(n\mu-\mathcal E_n)/kT]$, where $\mu$ is the Fermi level. The energies are $0$, $E_1$ and $E_1+E_2=2m$. Define
\begin{equation}
x=\frac{\mu-m}{kT},\qquad r=\exp\left(\frac{U}{2kT}\right).
\end{equation}
Since $(\mu-E_1)/kT=x+U/2kT$, the weights of $D^+$, $D^0$ and $D^-$ are $1$, $2re^x$ and $e^{2x}$. Their sum is $2e^x(\cosh x+r)$, and division by it gives
\begin{equation}
P_\pm=\frac{e^{\mp x}}{2(\cosh x+r)},\qquad
P_0=\frac{r}{\cosh x+r}.
\label{prob}
\end{equation}
Count electrons relative to $D^0$. A $D^-$ has one more and a $D^+$ one fewer, so the mean excess per site is
\begin{equation}
S(x)=P_--P_+=\frac{\sinh x}{\cosh x+r}.
\label{S}
\end{equation}

Let $\Delta$ be the density of fixed positive dopant charge, equal to the density of added electrons. With free electrons $n$ and holes $p$, neutrality requires $p-n-N\langle S\rangle+\Delta=0$, or
\begin{equation}
N\langle S\rangle+n-p=\Delta,
\label{neutral}
\end{equation}
where the brackets average over sites. For a distribution of $m$ symmetric about $\mu_0$, the odd function $S$ averages to zero at $\mu=\mu_0$. This is the undoped Fermi level if free carriers are negligible. With an effective density of $10^{20}$ cm$^{-3}$ at each band edge, the hole density there is
\begin{equation}
p=10^{20}\,e^{-0.85\,\mathrm{eV}/kT}\ \mathrm{cm^{-3}}\approx5\times10^5\ \mathrm{cm^{-3}},
\end{equation}
far below $N$. Below saturation the problem reduces to $\langle S\rangle=s$, with $s=\Delta/N=0.01$.

\section{First contribution: the exchange}

Add two electrons to a large set of defects. Conservation of sites and of electrons gives
\begin{equation}
\delta N_++\delta N_0+\delta N_-=0,\qquad
\delta N_0+2\,\delta N_-=2 .
\end{equation}
These two equations leave one freedom, which the sign of $U$ settles. If neutral centres are too costly to form, $\delta N_0=0$ and
\begin{equation}
\delta N_+=-1,\qquad \delta N_-=+1 .
\end{equation}
One positive defect has become negative. Both kinds remain plentiful, so the next pair finds almost the same choice at almost the same energy. This is why the Fermi level hardly moves.

The exchange can be counted at fixed electron number. For $M$ equal sites, a set of occupations has the statistical weight
\begin{equation}
\frac{M!}{N_+!\,N_0!\,N_-!}\,(2r)^{N_0},
\end{equation}
because each $D^0$ has two spin states and costs $E_1-m=-U/2$ relative to half a pair. I summed this over all allowed occupations for $M=4000$, first with 4040 electrons and then with 4042. The mean numbers of $(D^+,D^0,D^-)$ changed by $(-1.000,\,0.000,\,+1.000)$. With the sign of $U$ reversed, the changes were $(0.000,\,-2.000,\,+2.000)$: nearly all sites are then neutral, and the added electrons make negative centres without using up positive ones.

Disorder does not undo the pairing. Suppose two sites with $m_i\le m_j$ are both neutral. Their energy is $m_i+m_j+|U|$. Moving the electron from $j$ to $i$ gives $D^+$ at $j$ and $D^-$ at $i$, with energy $2m_i$. The change,
\begin{equation}
2m_i-(m_i+m_j+|U|)=-(m_j-m_i)-|U|,
\end{equation}
is negative. Hence no ground state contains two neutral sites, and with an even number of electrons it contains none. This holds for a common $U<0$ and without interaction between sites.

\section{Second contribution: temperature}

If every site has $m=\mu_0$, equation (\ref{S}) gives $s=\sinh x/(\cosh x+r)$. Put $t=\tanh(x/2)$, so that $\sinh x=2t/(1-t^2)$ and $\cosh x=(1+t^2)/(1-t^2)$. Multiplying out,
\begin{align}
s\,[1+t^2+r(1-t^2)]&=2t,\\
s(1-r)t^2-2t+s(1+r)&=0 .
\end{align}
The root that vanishes with $s$ is
\begin{align}
t&=\frac{1-\sqrt{1-s^2(1-r^2)}}{s(1-r)}\nonumber\\
&=\frac{s(1+r)}{1+\sqrt{1-s^2(1-r^2)}},
\end{align}
where the second form follows on multiplying above and below by one plus the root. For small $s$ the denominator is 2 and $x\approx2t$, so
\begin{equation}
\delta\mu_T\approx kT(1+r)\frac{\Delta}{N}.
\label{thermal}
\end{equation}
In the example $kT=25.85$ meV and $r=6.3\times10^{-5}$, which gives $\delta\mu_T=0.259$ meV.

This shift is an entropy effect. All sites offer the same energy, but each further conversion makes $D^+$ rarer and $D^-$ more common, so the number of possible arrangements falls. For $r\to0$ the full relation is $\tanh x=s$, or $\delta\mu=kT\,\mathrm{artanh}\,s$. It diverges as $s\to1$, where the supply of $D^+$ runs out.

The sign of $U$ can now be weighed with $|U|$ and $s$ held fixed. For $U=+0.50$ eV the same neutrality condition gives a shift of 149 meV. Here $r\gg1$, and the Fermi level must climb until $\sinh x$ is comparable with $sr$.

\section{Third contribution: disorder}

In a glass the pair levels form a band. Let $g(m)$ be a normalized Gaussian about $\mu_0$ with standard deviation $\sigma=0.05$ eV. Neutrality becomes
\begin{equation}
s=\int g(m)\,S\left(\frac{\mu-m}{kT}\right)dm .
\label{band}
\end{equation}
When $kT\ll\sigma$ and $r\to0$, $S$ is nearly a step from $-1$ to $+1$. Sites with $m<\mu$ are $D^-$ and the others are $D^+$. Therefore
\begin{align}
s&=\int_{-\infty}^{\mu}g\,dm-\int_{\mu}^{\infty}g\,dm
=2\int_{\mu_0}^{\mu}g\,dm\nonumber\\
&=\mathrm{erf}\left(\frac{\delta\mu}{\sqrt2\,\sigma}\right).
\end{align}
The factor 2 appears because each site passed by the Fermi level takes two electrons. For a small argument $\mathrm{erf}(z)\approx2z/\sqrt\pi$, so
\begin{equation}
\delta\mu_\sigma\approx\sqrt{\frac{\pi}{2}}\;\sigma\,\frac{\Delta}{N}
=1.253\times50\ \mathrm{meV}\times0.01=0.627\ \mathrm{meV}.
\label{wide}
\end{equation}

At 300 K the step is not sharp. Expanding (\ref{band}) to first order in $\delta\mu$ gives
\begin{equation}
\delta\mu=\frac{s}{\langle S'\rangle/kT},\qquad
S'(x)=\frac{1+r\cosh x}{(\cosh x+r)^2},
\end{equation}
where $\cosh^2x-\sinh^2x=1$ was used in the derivative. For $r\to0$, $S'=\mathrm{sech}^2x$. Expand the Gaussian about its peak and use $\int\mathrm{sech}^2x\,dx=2$ and $\int x^2\mathrm{sech}^2x\,dx=\pi^2/6$, both over the whole line:
\begin{equation}
\frac{\langle S'\rangle}{kT}\approx 2g(\mu_0)\left[1-\frac{\pi^2}{24}\left(\frac{kT}{\sigma}\right)^2\right].
\end{equation}
The correction is $0.411\times0.267=0.11$, so temperature raises the disorder result by about a tenth. Solving (\ref{neutral}) numerically, with the Gaussian represented by a fine grid of levels, gives
\begin{equation}
\delta\mu=0.69\ \mathrm{meV}=1.10\times10^{-22}\ \mathrm J .
\end{equation}

The two contributions do not add: $0.259+0.627=0.886$ meV is too large. Both come from one average slope, $\langle S'\rangle/kT$. Disorder sets most of it here, and temperature only smooths the edge between converted and unconverted sites.

\section{Removing the exchange}

Now let each $D^+$ become only $D^0$, and each $D^-$ only $D^0$. The levels stay where they were. For sharp levels, half the sites are donors at $E_1$ and half are acceptors at $E_2$. The fraction of donors that have become neutral is
\begin{equation}
f_D=\frac{1}{1+\frac12e^{(E_1-\mu)/kT}},
\end{equation}
with the factor $\frac12$ from the two spin states of $D^0$. A neutral donor holds one added electron, and a neutral acceptor lacks one. When $\mu$ is well above the midpoint, neutral acceptors are negligible and $\frac12f_D=s$. Then
\begin{align}
\tfrac12e^{(E_1-\mu)/kT}&=\frac{1-2s}{2s},\\
\delta\mu_{\rm fixed}&=\frac{|U|}{2}+kT\ln\frac{s}{1-2s},
\label{fixed}
\end{align}
because $E_1-\mu_0=|U|/2$. The numbers are
\begin{equation}
250+25.85\,\ln\frac{0.01}{0.98}=131.5\ \mathrm{meV}.
\end{equation}
The interval between the levels contains no states, so the Fermi level must climb towards the donor level until the donors can take up the electrons. At 300 K and $s=0.01$ this is about half of the way from the midpoint; by (\ref{fixed}) it is more at lower temperature or larger $s$. The formula requires $s<1/2$; beyond that the donors are full.

For the Gaussian band, give each site its label with the probability it has in the undoped glass. Numerical solution then gives 149.6 meV, which is 18 meV more than for sharp levels. The cause is that high pair levels are the ones labelled $D^+$. With $y=(m-\mu_0)/kT$ and $r\to0$, the donor probability is $1/(1+e^{-2y})$. When few donors are filled, the filling of each is proportional to $e^{-y}$. Relative to sharp levels the total filling is multiplied by
\begin{equation}
\left\langle\frac{2e^{-y}}{1+e^{-2y}}\right\rangle=\langle\mathrm{sech}\,y\rangle .
\end{equation}
By (\ref{prob}) the mean neutral fraction in the undoped glass is $r\langle\mathrm{sech}\,y\rangle$ for small $r$. Its computed value is $3.27\times10^{-5}$, so $\langle\mathrm{sech}\,y\rangle=0.52$. To restore the filling, $\mu$ must rise by $-kT\ln0.52\approx17$ meV, which is nearly all of the difference.

For the same band and the same doping, forbidding conversion enlarges the shift by a factor of about 220. The factor belongs to this example: it depends on $|U|$, and for $s$ between about $10^{-4}$ and $0.1$ it falls as $s$ grows, because there the shift with conversion is proportional to $s$ while the shift without it rises only about logarithmically, somewhat faster near $s=0.1$.

\subsection*{Fixed bands that overlap}

Fixed bands can still pin if they have states at the Fermi level. Let donors and acceptors, $N/2$ of each, have densities of states $g_D$ and $g_A$ there. At low temperature a small rise $\delta\mu$ fills $g_D\delta\mu$ donors and $g_A\delta\mu$ acceptors, so
\begin{equation}
\delta\mu=\frac{\Delta}{g_D+g_A}.
\end{equation}
Take two Gaussians of standard deviation 0.10 eV with centres 0.10 eV apart. Midway between them $(g_D+g_A)/N=e^{-1/8}/(0.10\sqrt{2\pi})=3.52$ eV$^{-1}$, which gives 2.8 meV for $s=0.01$. Numerical solution at 10 K agrees. This is pinning by a finite one-electron density of states, a different mechanism from pair conversion. It is ineffective in the main example, where the levels are 0.50 eV apart and have a standard deviation of only 0.05 eV, so that almost no states lie midway between them.

\section{Where pinning ends}

The shift stays small only while unconverted defects remain. Numerical neutrality with $\sigma$, $N$ and $T$ held fixed gives:
\begin{center}
\begin{tabular}{cc}
$\Delta/N$ & shift (meV)\\ \hline
0.01 & 0.69\\
0.1 & 6.9\\
0.5 & 37\\
0.9 & 91\\
1.1 & 771
\end{tabular}
\end{center}
The first two rows are linear. The later rise is steeper because the Fermi level enters the thin upper part of the Gaussian. At 1.1 every defect is negative, and the remaining $10^{17}$ electrons per cm$^3$ must enter the conduction band. Then $\mu=1.8\ \mathrm{eV}-kT\ln(10^{20}/10^{17})=1.62$ eV, which is 0.77 eV above $\mu_0$. The model has no band-tail states; in a glass that has them, they would take up some of these electrons and lower this last value.

\section{Weighing what was left out}

\textbf{Charge interaction.} At the mean spacing $N^{-1/3}=10$ nm and relative permittivity 10, two unit charges interact with $e^2/(4\pi\varepsilon_0\varepsilon_rN^{-1/3})=14$ meV. A rough estimate of the potential fluctuations treats the charges as randomly placed and screened over a length $\lambda$:
\begin{align}
\langle V^2\rangle&=N\int_0^\infty\left(\frac{e^2e^{-R/\lambda}}{4\pi\varepsilon_0\varepsilon_rR}\right)^2 4\pi R^2dR\nonumber\\
&=2\pi N\lambda\left(\frac{e^2}{4\pi\varepsilon_0\varepsilon_r}\right)^2 .
\end{align}
The defects themselves screen, with $\lambda^2=\varepsilon_0\varepsilon_r(d\mu/ds)/(e^2N)$. The computed slope $d\mu/ds=69$ meV gives $\lambda=6.2$ nm and an rms energy of 28 meV. If the fluctuations are treated as Gaussian and added in quadrature to $\sigma$, they raise the shift from 0.69 to about 0.78 meV.

Since $\lambda$ is shorter than the defect spacing, continuum screening is doubtful. The estimate also omits correlations. Conversion changes a charge by $2e$, so two neighbouring conversions interact with four times 14 meV, which is comparable with the disorder. The coefficient in (\ref{wide}) could therefore change by a factor of order one. I have not computed that change.

\textbf{Temperature of use.} At 358 K, with the levels held fixed, the shift is 0.71 meV. The increase is small because disorder dominates. Motion of the band edges with temperature is not included.

\textbf{Time.} A captured electron first turns $D^+$ into $D^0$. Two neutral centres must then become $D^+$ and $D^-$. If this goes through the bands, one $D^0$ can emit an electron, at a cost of $1.8-1.1=0.7$ eV, or a hole, at a cost of 0.6 eV. With a rough attempt frequency of $10^{12}$ Hz, the times $10^{-12}\,\mathrm s\times e^{E/kT}$ are about 0.6 s and 12 ms. These are orders of magnitude for a single emission, not for the whole conversion. An emitted hole is usually recaptured by a $D^-$, which undoes the step. If all centres capture equally well, it finds another $D^0$ with a probability of only about $N_0/N_-$. This is 1/50 at the start and falls below $10^{-4}$ as $N_0$ approaches its equilibrium value. Each success removes two neutral centres, so the last part of the conversion takes about $12\ \mathrm{ms}\times N_-/(2N_0)$, of the order of 100 s. This is the time for the neutral centres to pair. The charges must also redistribute among the pair levels of the disordered band before the shift settles at 0.69 meV, and by the same route this takes longer still. Direct transfer between close defects could be faster.

If no faster route exists, a pulse much shorter than 12 ms leaves the labels nearly fixed, and 150 meV is a better guide than 0.69 meV to the rise of the quasi-Fermi level of the free electrons. It is not the shift of a single Fermi level. The extra neutral centres also emit holes, which the $D^-$ recapture, so the hole density is proportional to $N_0/N_-$. For sharp levels $N_0/N$ rises from $r=6.3\times10^{-5}$ to 0.01. The hole density then grows about 160 times, and the quasi-Fermi level of the holes moves down by $kT\ln160\approx130$ meV, whereas in the fixed-label equilibrium the holes would become rarer. The value of 150 meV also assumes that the captured electrons have settled into equilibrium among the donor levels. If they settle by emission to the conduction band, the time scale is the 0.6 s estimated above, shorter for the higher levels, so settling is not complete within such a pulse. More of the high levels are then filled, and the Fermi level of the free electrons can lie some tens of meV higher.

\section{The model beside a real glass}

The gap and the position of the Fermi level are roughly those of As$_2$Se$_3$ glass, a relative of the alloys used in threshold selectors. The defect density, $U$ and $\sigma$ are less certain, and $10^{18}$ cm$^{-3}$ may be high. With $10^{17}$ cm$^{-3}$ and the same added electrons, $\Delta/N=0.1$ and the shift is 6.9 meV. Negative $U$ is an assumption that should not be carried over to every phase-change alloy. A selector driven by pulses much shorter than the conversion time also breaks the assumption of equilibrium. On the estimates above, if no faster route exists and the pulse is long enough for the electrons to be captured (a few nanoseconds at the capture rate implied by the rough attempt frequency), the single shift of less than 1 meV is replaced by two separate levels. That of the free electrons rises by 150 meV or some tens of meV more, because the captured electrons have too little time to settle among the donor levels, while that of the holes falls by more than 100 meV. High fields and uncompensated injected charge need a separate transport calculation. The sub-millielectronvolt value thus describes slow, neutral doping of a glass whose defects can convert and greatly outnumber the added carriers.
